\section*{Binding energy of a shallow disc well, compared with a sphere}

\section{A small change of depth}

An electron of mass $0.067\,m_e$ moves in a plane and is attracted by a disc of radius 10 nm. If the disc is 2.5 meV deep, the binding energy is 0.00134 meV. At 5 meV it is 0.132 meV, and at 10 meV it is 1.57 meV. With mass and radius held fixed, the first doubling of the depth multiplies the binding by nearly 100 and the second by 12. A spherical well of the same radius and mass binds nothing at any of these depths; it must be deeper than 14.0 meV.

Both facts follow from how the wave outside the well joins the wave inside. This appendix derives the disc's binding energy with its prefactor and first corrections, gives the corresponding result for the sphere, and states what an implementation must respect.

\section{Model and matching condition}

The algebra uses atomic units, $\hbar=1$, with a general mass $m$. The potential is $-V$ for $r<a$ and zero outside, with $V>0$. The energy of a bound state is $-E_b$, where $E_b>0$. Define
\begin{equation}
v=mVa^2,\qquad s=\sqrt{2v},\qquad x=ka,\qquad y=\kappa a,
\end{equation}
with $k^2=2m(V-E_b)$ and $\kappa^2=2mE_b$. Adding the last two relations and multiplying by $a^2$ gives
\begin{equation}
x^2+y^2=2v=s^2,\qquad E_b=\frac{y^2}{2ma^2}. \label{circle}
\end{equation}
In ordinary units $v=mVa^2/\hbar^2$. ``Shallow'' means $v\ll1$: the depth is small compared with the confinement energy $\hbar^2/(ma^2)$.

A state with angular momentum $l\neq0$ has the extra positive energy $l^2/(2mr^2)$. Its radial function, used with $l=0$, has a lower mean energy, so the ground state has $l=0$. Its radial function obeys
\begin{equation}
R''+\frac{R'}{r}+k^2R=0\ (r<a),\qquad
R''+\frac{R'}{r}-\kappa^2R=0\ (r>a).
\end{equation}
The solution regular at the origin is $J_0(kr)$, and the one that decays at infinity is $K_0(\kappa r)$. The potential jump is finite, so $R$ and $R'$ are continuous at $a$, and so is $R'/R$. With $J_0'=-J_1$ and $K_0'=-K_1$, multiplication of $R'/R$ by $-a$ gives
\begin{equation}
F(x)=G(y),\qquad F(x)=\frac{xJ_1(x)}{J_0(x)},\qquad
G(y)=\frac{yK_1(y)}{K_0(y)}. \label{match}
\end{equation}

\section{A bound state for every positive depth}

The identities $(xJ_1)'=xJ_0$ and $(yK_1)'=-yK_0$ give
\begin{align}
F'&=\frac{xJ_0\,J_0+xJ_1\,J_1}{J_0^2}
   =x\left(1+\frac{J_1^2}{J_0^2}\right)>0, \label{Fp}\\
G'&=\frac{-yK_0\,K_0+yK_1\,K_1}{K_0^2}
   =y\left(\frac{K_1^2}{K_0^2}-1\right)>0.
\end{align}
The second sign follows from
$K_n(y)=\int_0^\infty e^{-y\cosh t}\cosh(nt)\,dt$, which shows that $K_1>K_0$.

Let $j=2.405$ be the first zero of $J_0$, and take $s<j$ first. As $y$ rises from 0 to $s$, $x=\sqrt{s^2-y^2}$ falls from $s$ to 0. Then $F$ falls from $F(s)>0$ to 0, while $G$ rises from 0 (shown in the next section) to $G(s)>0$. The difference $F-G$ is continuous, strictly decreasing and changes sign, so it has one zero.

For $s\ge j$, let $y$ run from $\sqrt{s^2-j^2}$ to $s$. Now $F$ starts at $+\infty$ and the same argument applies. Since $x<j$, the wave has no node, and the solution is the ground state. Thus every $V>0$ binds.

The opposite limit of a very deep well checks the matching condition. For large $y$, $G\simeq y$, so $F$ is large and $x$ is close to $j$. There $J_0(x)\simeq J_1(j)(j-x)$, hence $F\simeq j/(j-x)$ and $x\simeq j(1-1/y)$. As $V\to\infty$, the level above the bottom of the well tends to $j^2/(2ma^2)$, the value for hard walls.

\section{The shallow limit}

\subsection{The outer wave at small $y$}

Substituting $u=y\sinh t$ in the integral for $K_1$ gives
\begin{equation}
yK_1(y)=\int_0^\infty e^{-\sqrt{u^2+y^2}}\,du\to1 .
\end{equation}
For $K_0$, substitute $w=(y/2)e^t$:
\begin{equation}
K_0(y)=\int_{y/2}^{\infty}e^{-w}e^{-y^2/(4w)}\frac{dw}{w}.
\end{equation}
On the whole range $y^2/(4w)\le y/2$, so the second exponential tends uniformly to 1. Integrating the rest by parts, and using $\gamma=-\int_0^\infty e^{-w}\ln w\,dw=0.5772$, gives
\begin{equation}
K_0(y)\to\Lambda,\qquad \Lambda=\ln\frac2y-\gamma .
\end{equation}
Therefore $G\to1/\Lambda$, which vanishes as $y\to0$, but only logarithmically.

The next terms follow from the derivative identities. Integrating $(yK_1)'=-yK_0$ from zero, and then $K_0'=-K_1$, gives
\begin{align}
yK_1&=1-\int_0^y t\left(\ln\frac2t-\gamma\right)dt+\dots
    =1-\frac{y^2}{2}\left(\Lambda+\frac12\right)+\dots,\\
K_0&=\Lambda+\frac{y^2}{4}(\Lambda+1)+\dots
\end{align}
Dividing, and keeping terms of order $y^2$,
\begin{equation}
\frac1G=\frac{K_0}{yK_1}
=\Lambda+y^2\left(\frac{\Lambda^2}{2}+\frac{\Lambda}{2}+\frac14\right)
+\dots \label{Ginv}
\end{equation}

\subsection{The inner wave}

Since $x^2=s^2-y^2$, we have $x\simeq s-y^2/(2s)$. Equation~(\ref{Fp}) then gives
\begin{align}
\frac1{F(x)}&=\frac1{F(s)}+\frac{y^2}{2s}\,\frac{F'(s)}{F(s)^2}+\dots\nonumber\\
&=L+\frac{y^2}{2}\left(L^2+\frac1{s^2}\right)+\dots,\qquad
L=\frac{J_0(s)}{sJ_1(s)}. \label{Finv}
\end{align}
The last step uses $J_1^2/J_0^2=F^2/s^2$. Equate (\ref{Ginv}) and (\ref{Finv}). The terms $y^2\Lambda^2/2$ and $y^2L^2/2$ cancel to this order, because $\Lambda-L$ is itself of order $y^2$ up to powers of $1/v$. With $s^2=2v$,
\begin{equation}
\Lambda=L+y^2\left(\frac1{4v}-\frac L2-\frac14\right)+\dots \label{lambda}
\end{equation}
To leading order $\Lambda=L$, or
\begin{equation}
\ln y=\ln2-\gamma-\frac{J_0(s)}{sJ_1(s)}. \label{closed}
\end{equation}
The neglected part is exponentially small in $1/v$, because $y^2$ is.

\subsection{Energy and prefactor}

The power series of the Bessel functions, with $s^2=2v$, are
\begin{equation}
J_0(s)=1-\frac v2+\frac{v^2}{16}-\dots,\qquad
sJ_1(s)=v\left(1-\frac v4+\frac{v^2}{48}-\dots\right).
\end{equation}
The inverse of the last bracket is
$1+v/4+(1/16-1/48)v^2=1+v/4+v^2/24$. Hence
\begin{align}
L&=\frac1v\left[1+\left(\frac14-\frac12\right)v
+\left(\frac1{24}-\frac18+\frac1{16}\right)v^2+\dots\right]\nonumber\\
&=\frac1v-\frac14-\frac v{48}+\dots \label{Lseries}
\end{align}
Insert this into (\ref{closed}), double the logarithm and use $E_b=y^2/(2ma^2)$. With $\hbar$ restored,
\begin{equation}
\boxed{E_b=\frac{2\hbar^2}{ma^2}\,e^{1/2-2\gamma}
\exp\left(-\frac{2\hbar^2}{mVa^2}\right)
\left[1+\frac v{24}+O(v^2)\right]} \label{main}
\end{equation}
The numerical prefactor $2e^{1/2-2\gamma}$ is 1.0395. The term $-1/4$ in $L$ is small beside $1/v$, yet it multiplies the energy by $e^{1/2}=1.65$. An estimate that keeps only the leading term of $L$ has the right exponent and the wrong prefactor.

The exponential has an essential singularity at $V=0$: all its derivatives with respect to $V$ vanish as $V\to0^+$. A power series for $E_b$ in the depth would give zero at every order.

Direct integration of the radial equation, without Bessel functions, gives the following values of $E_b$ in units of $\hbar^2/(ma^2)$. The last column is the ratio to (\ref{main}) without its bracket.
\begin{center}
\begin{tabular}{ccc}
$v$ & integrated & ratio\\
0.05 & $4.425\times10^{-18}$ & 1.0021\\
0.10 & $2.152\times10^{-9}$ & 1.0042\\
0.20 & $4.761\times10^{-5}$ & 1.0088\\
0.40 & $7.284\times10^{-3}$ & 1.0400
\end{tabular}
\end{center}
The first two rows give $-2.0002$ for the coefficient of $1/v$ in $\ln E_b$. At $v=0.1$ the ratio matches $1+v/24$. At $v=0.4$ that factor is only 1.017, and nearly all the rest comes from the exponentially small terms. To find them, put $L\simeq1/v-1/4$ in (\ref{lambda}):
\begin{equation}
\Lambda-L\simeq-y^2\left(\frac1{4v}+\frac18\right).
\end{equation}
Since $\ln y=\ln2-\gamma-\Lambda$, the energy from (\ref{closed}) acquires the factor
\begin{equation}
C=\exp\left[y^2\left(\frac1{2v}+\frac14\right)\right]. \label{C}
\end{equation}
At $v=0.4$, $y^2=2\times0.00728=0.0146$ and $C=1.022$. The product $1.017\times1.022=1.039$ accounts for the tabulated ratio to about 0.1\%.

\section{Where the electron is}

Differentiation, with $J_1'=J_0-J_1/t$ and $K_1'=-K_0-K_1/t$, confirms
\begin{align}
\int_0^x tJ_0^2\,dt&=\frac{x^2}{2}\left(J_0^2+J_1^2\right),\\
\int_y^\infty tK_0^2\,dt&=\frac{y^2}{2}\left(K_1^2-K_0^2\right).
\end{align}
Scale the wave so that $R(a)=1$. The inner weight is then $(a^2/2)(1+J_1^2/J_0^2)$ and the outer weight is $(a^2/2)(K_1^2/K_0^2-1)$. The probability of finding the electron inside is
\begin{equation}
P=\frac{1+J_1^2/J_0^2}{J_1^2/J_0^2+K_1^2/K_0^2}\simeq\frac{y^2}{v^2}
\quad(v\ll1),
\end{equation}
where $J$ and $K$ have arguments $x$ and $y$. The limit uses $K_1/K_0=F/y\simeq v/y$. The probability inside is exponentially small, and the decay length $1/\kappa=a/y$ is exponentially large. A shallow disc binds the electron but does not confine it to the disc.

\section{The sphere}

For a sphere with the same $V$, $a$ and $m$, the lowest state again has zero angular momentum, since any other value adds a positive energy $l(l+1)/(2mr^2)$. If this state is not bound, no state is. Its function $u=rR$ obeys $u''=-k^2u$ inside and $u''=\kappa^2u$ outside. Regularity requires $u(0)=0$, so $u=\sin kr$ inside and $u\propto e^{-\kappa r}$ outside. Continuity of $u'/u$ gives
\begin{equation}
x\cot x=-y,\qquad x^2+y^2=2v. \label{sphere}
\end{equation}
A bound state has $y>0$, so $\cot x<0$ and $x>\pi/2$. As $x<\sqrt{2v}$, binding requires
\begin{equation}
v>v_c=\frac{\pi^2}{8}=1.2337 .
\end{equation}
Conversely, let $v>v_c$ and follow $x\cot x+y$ along the circle. It is positive at $x=\pi/2$ and negative at the other end, which is $x=s,\ y=0$ if $s<\pi$, or $x\to\pi^-$ otherwise. A solution therefore exists.

Just above threshold write $v=v_c+\varepsilon$ and $x=\pi/2+\delta$. Then
\begin{align}
y&=\left(\frac\pi2+\delta\right)\tan\delta
 =\frac{\pi\delta}2+\delta^2+O(\delta^3),\\
2\varepsilon&=\pi\delta+\delta^2+y^2 .
\end{align}
Eliminating $\pi\delta/2$ gives $y=\varepsilon+(\delta^2-y^2)/2$. With the leading values $\delta=2\varepsilon/\pi$ and $y=\varepsilon$ in the small terms,
\begin{equation}
y=\varepsilon-\left(\frac12-\frac2{\pi^2}\right)\varepsilon^2+\dots,
\qquad E_b\simeq\frac{\hbar^2(v-v_c)^2}{2ma^2}.
\end{equation}
Integration gives $y/\varepsilon=0.9941$ at $\varepsilon=0.02$ and 0.9970 at 0.01, in agreement with this expansion. The sphere's binding starts at a finite depth and grows as a power, not as an exponential.

The contrast lies in the slope that the outer wave demands. For the sphere $R\propto e^{-\kappa r}/r$, so $-aR'/R=1+y$ at the edge. This is at least 1 however weak the binding, and the well must bend the wave by a finite amount to supply it. For the disc the same quantity is $G(y)$, which tends to zero with $y$. Any bending, however slight, can be matched by a sufficiently slow decay. The slight bending $F\simeq v$ must equal $1/\ln(1/y)$ to leading order, and this is the origin of the exponential.

\section{The example in numbers}

For mass $0.067\,m_e$, radius 10 nm and depth 5 meV,
\begin{equation}
\frac{\hbar^2}{ma^2}=\frac{0.07620\ \mathrm{eV\,nm^2}}{0.067\times100\ \mathrm{nm^2}}
=11.373\ \mathrm{meV},\qquad v=\frac{5}{11.373}=0.4396 .
\end{equation}
The leading formula gives
\begin{equation}
E_b\simeq11.37\times1.0395\times0.010575=0.1250\ \mathrm{meV}.
\end{equation}
The matching condition gives $y=0.1521$ and $E_b=0.1316$ meV, or $1.316\times10^{-4}$ eV. The leading formula is 5\% low relative to this value. Equation~(\ref{closed}) gives 0.1275 meV, 3\% low. It corresponds to $y^2=0.0224$, for which $C=1.032$; the corrected energy is 0.1315 meV.

The decay length is 66 nm and the probability inside is 0.12. At 10 meV, where $v=0.88$, the leading formula gives 1.22 meV, 23\% below the matched value of 1.57 meV. That disc is no longer shallow.

The leading formula also gives the sensitivity to the inputs:
\begin{equation}
\frac{\partial\ln E_b}{\partial\ln V}=\frac2v,\qquad
\frac{\partial\ln E_b}{\partial\ln m}=\frac2v-1,\qquad
\frac{\partial\ln E_b}{\partial\ln a}=\frac4v-2,
\end{equation}
with the other two inputs fixed in each case. Here they are 4.5, 3.5 and 7.1. The matching condition gives slightly larger values, 4.7, 3.7 and 7.4, so an error of 1\% in the radius changes the binding by about 7.5\%.

\section{Comparison with a real quantum well}

The parameters are rough values for an island one monolayer high at the interface of a thin GaAs/AlGaAs well. Island size depends on growth, and 10 nm is at the small end; for islands of several tens of nm, $v$ exceeds 1 and (\ref{match}) must be solved. One assumption at risk is isolation, since the 66 nm tail can reach other islands. If each island occupies a circular cell of radius 50 nm, with zero slope at the edge, the lowest level lies 0.37 meV below the barrier plane instead of 0.13 meV. This is not a removal energy: a constant wave already lies $Va^2/b^2=0.20$ meV below that plane for cell radius $b=50$ nm.

Vertical motion also matters. Take a well of 17 monolayers, 4.81 nm wide, with a rough barrier of 0.23 eV and one mass throughout. Freezing the vertical wave gives an island depth of 4.71 meV. The product wave is a trial function, so the resulting 0.098 meV is a lower bound on the binding. Replacing the vertical Hamiltonian at each $r$ by its lowest level gives a depth of 5.18 meV. This can only lower the total energy, so 0.155 meV is an upper bound. Both bounds refer to the same continuum edge. Matching all vertical modes at the island edge gives 0.149 meV for this three-dimensional model.

At a fixed depth of 5 meV, a rough nonparabolic correction raises the mass to $0.0745\,m_e$ and the binding to 0.19 meV. Penetration into the heavier barrier, taken alone, gives $0.0701\,m_e$ and 0.155 meV. Taken one at a time, these changes give values from 0.10 to 0.19 meV. The two mass corrections act in the same direction, but the nonparabolic estimate assumes a wave wholly inside the well, so multiplying the two factors would overstate their joint effect. These figures hold the depth fixed, but the mass corrections and the barrier height change it too. With energy-dependent masses $m(1+E/E_g)$ in well and barrier ($E$ measured from each material's own band edge, barrier mass $0.092\,m_e$, gaps of about 1.5 and 1.9 eV), the in-plane mass is about $0.074\,m_e$, the local-level depth about 4.7 meV and the binding about 0.14 meV; barriers of 0.20 and 0.28 eV move this to about 0.09 and 0.25 meV. The model therefore supports only a binding of order 0.1 meV, uncertain by a factor of two to three, for an isolated island of this size.

At 4 K, $k_BT=0.34$ meV is 2.6 times the binding energy; the two are equal at 1.5 K. An in-plane field of 20 V/cm produces a potential drop equal to $E_b$ over the decay length, but tunnelling empties the state at smaller fields: for a zero-range well with the same binding and mass, the escape time is about 24 ps at 20 V/cm, 8 ns at 4 V/cm and 9 $\mu$s at 2 V/cm. Charge disorder, electron--hole attraction and irregular island shapes are not included.

\section{Implementation}

\begin{enumerate}
\item Solve (\ref{match}) for $\ln y$, not for the energy. Start from (\ref{closed}) when $v$ is small. For $s\ge j$, keep $y>\sqrt{s^2-j^2}$ to stay on the ground-state branch.
\item Compute $K_1/K_0$ from exponentially scaled functions, so that large $y$ causes no underflow. For very small $v$, return $\ln E_b$, since $E_b$ itself may underflow. At $v=0.001$, $\ln y\simeq-1000$ and $y$ underflows in double precision as well, so (\ref{match}) cannot be evaluated; take $\ln y$ from (\ref{closed}), whose error is then negligible.
\item In a grid calculation the domain must extend several decay lengths $a/y$. At $v=0.1$ the table gives $y=6.6\times10^{-5}$, so one decay length is about $15\,000\,a$. A uniform grid is then a poor choice; the variable $\ln r$ spans the same range with far fewer points (from $0.01a$ to ten decay lengths, a second-order scheme that integrates the weight $r^2$ exactly over each cell is off by about 12\% with 30 points and 0.5\% with 150; one that samples the potential at the nodes, with a node on the edge, is too high by a factor of about 6 and by 7\%, because any error in the integrated well strength is multiplied by $2/v$ in $\ln E_b$). At this $v$, a hard wall at one decay length removes the bound state, and walls at 2, 3 and 5 decay lengths lower the binding by 12\%, 1.5\% and 0.03\%.
\item Check $v$ before using (\ref{main}). Without its bracket it is 4\% low at $v=0.4$ and 23\% low at $v=0.88$, relative to the solution of this model.
\end{enumerate}

The main values are in the numerical output that follows.

\section*{Numbers as computed}
\begin{verbatim}
Scaled binding energy, unit hbar^2/(m a^2):
 v=0.05: integrated 4.42533e-18, leading formula 4.41606e-18, ratio 1.00210
 v=0.10: integrated 2.15158e-09, leading formula 2.14252e-09, ratio 1.00423
 v=0.20: integrated 4.76096e-05, leading formula 4.71921e-05, ratio 1.00885
 v=0.40: integrated 7.28421e-03, leading formula 7.00393e-03, ratio 1.04002
Measured coefficient of 1/v in ln E_b: -2.00021
Prefactor 2 exp(1/2-2 gamma): 1.03948
Measured linear correction: 0.04219 (1/24 = 0.04167)
Sphere threshold v_c = pi^2/8: 1.23370
Sphere, y/(v-v_c) at v-v_c = 0.02, 0.01: 0.99411, 0.99704
Example: island in a GaAs quantum well
 mass 0.067 m_e, depth 5.0 meV, radius 10.0 nm
 hbar^2/m_e = 0.076200 eV nm^2
 hbar^2/(m a^2) = 11.3731 meV
 v = 0.43963, exp(-2/v) = 1.05753e-02
 x = 0.92527, y = 0.15212
 E_b from matching = 0.13159 meV = 1.3159e-04 eV
 E_b from grid diagonalization = 0.13162 meV
 E_b leading formula = 0.12502 meV
 E_b closed Bessel formula = 0.12747 meV
 tail length 1/kappa = 65.74 nm
 probability inside disc = 0.1235
 E_b at depth 2.5 meV = 0.00134 meV
 E_b at depth 10.0 meV = 1.57048 meV
 sphere of same radius: critical depth = 14.031 meV
 sphere of same depth: critical radius = 16.752 nm
Neglected effects
 well: 17 monolayers of 0.283 nm = 4.811 nm, barrier 0.23 eV
 vertical level in well = 83.73 meV
 depth, frozen vertical wave = 4.706 meV
 depth, local vertical level = 5.182 meV
 E_b lower bound (frozen) = 0.09823 meV
 E_b full three-dimensional model = 0.14857 meV
 E_b upper bound (local level) = 0.15522 meV
 nonparabolic mass (gap 1.5 eV) = 0.0745 m_e, E_b = 0.19018 meV
 probability in barrier = 0.1636, barrier mass = 0.092 m_e
 barrier-mixed mass = 0.0701 m_e, E_b = 0.15498 meV
 level below barrier plane, cell radius 50 nm = 0.37288 meV
 kT at 4 K = 0.3447 meV, kT/E_b = 2.619
 temperature where kT = E_b: 1.527 K
 field with drop E_b over the tail = 20.02 V/cm
\end{verbatim}
